Hall and drift mobility in a nondegenerate two-dimensional electron gas

Electrons of charge −e and areal density n occupy one subband with energy E = ħ²k²/(2m) for motion in the plane. They obey Boltzmann statistics, f₀ ∝ exp(−E/k_BT). Scattering is elastic and relaxes the direction-dependent part of the distribution with a time τ(E). A weak electric field F lies in the plane and a magnetic field B points along +z. SI equations are used, and e is positive.

The drift mobility μ is defined by σ = neμ, where σ is the conductivity at B = 0. The Hall mobility is μ_H = |R_H|σ, where R_H is the Hall coefficient. Parts (a) to (d) treat this model, parts (e) to (g) a possible origin of its scattering law and an example, and part (h) a silicon inversion layer.

**(a) With F along x, solve the Boltzmann equation to first order in F and find σ_xx and σ_yx.**

Write f = f₀ + g. In a steady, uniform state the force term balances relaxation:

−(e/ħ)(**F** + **v** × **B**)·∇_k f = −g/τ.

To first order in F, the electric force acts on f₀. Since ∂E/∂k_x = ħv_x, its term is −eFv cosθ f₀′, where θ is the direction of **v** and f₀′ = ∂f₀/∂E.

The magnetic force does no work, so it leaves f₀ unchanged and acts on g alone. It gives dv_x/dt = −(eB/m)v_y. With v_x = v cosθ and v_y = v sinθ, this means dθ/dt = +eB/m ≡ ω. The magnetic term is therefore ω ∂g/∂θ, and

ω ∂g/∂θ + g/τ = eFv f₀′ cosθ.

Try g = A cosθ + C sinθ. The coefficients of cosθ and sinθ give

A/τ + ωC = eFv f₀′
C/τ − ωA = 0.

Hence C = ωτA and A = eFvτ f₀′/(1 + ω²τ²).

Let D be the density of states per area and energy, which is constant in two dimensions. The angular average of cos²θ is 1/2, so

j_x = −e ∫ D (vA/2) dE = (e²F/m) ∫ D E (−f₀′) τ/(1 + ω²τ²) dE,

where v² = 2E/m was used. For Boltzmann statistics −f₀′ = f₀/(k_BT), and n = D∫f₀ dE = D k_BT f₀(0). With x = E/(k_BT), these relations turn D E(−f₀′)dE into n x e^(−x) dx. Define

⟨⟨Q⟩⟩ = ∫₀^∞ Q x e^(−x) dx.

The weight is normalized, because ∫₀^∞ x e^(−x) dx = 1. The same steps with C in place of A give j_y, so

σ_xx = (ne²/m) ⟨⟨τ/(1 + ω²τ²)⟩⟩
σ_yx = (ne²/m) ⟨⟨ωτ²/(1 + ω²τ²)⟩⟩.

**(b) Find the Hall coefficient and express μ_H/μ at low magnetic field through averages of τ.**

The gas is isotropic, so turning the electric field by 90° turns the current by 90°: σ_yy = σ_xx and σ_xy = −σ_yx. In a Hall bar no current flows across the bar:

0 = σ_yx F_x + σ_xx F_y, hence F_y = −(σ_yx/σ_xx)F_x.

The current along the bar is

j_x = σ_xx F_x − σ_yx F_y = [(σ_xx² + σ_yx²)/σ_xx] F_x.

Therefore

R_H = F_y/(j_x B) = −σ_yx/[B(σ_xx² + σ_yx²)].

The negative sign is that of the carriers. As B → 0, σ_xx → (ne²/m)⟨⟨τ⟩⟩ and σ_yx → (ne²/m)(eB/m)⟨⟨τ²⟩⟩, while σ_yx² in the denominator is of second order in B. This leaves

|R_H| = r/(ne), with r = ⟨⟨τ²⟩⟩/⟨⟨τ⟩⟩².

Since σ = neμ, μ = e⟨⟨τ⟩⟩/m and

μ_H/μ = r.

Drift involves one factor of τ. The Hall current involves two, because an electron must first acquire a drift and then be deflected. Electrons with long τ thus count more in the Hall effect. In this model r − 1 is the variance of τ divided by the square of its mean, so r cannot be below 1.

**(c) Evaluate the ratio for τ = aE with constant a. Compare it with τ ∝ E^s for s = 0 and s = 1/2.**

For τ = aE = a k_BT x,

⟨⟨τ⟩⟩ = a k_BT ∫₀^∞ x² e^(−x) dx = 2a k_BT
⟨⟨τ²⟩⟩ = (a k_BT)² ∫₀^∞ x³ e^(−x) dx = 6(a k_BT)².

Hence

μ_H/μ = 6/2² = 3/2.

The Hall mobility is 1.5 times the drift mobility, or 50% larger. The constants a, m, n and T have cancelled, although μ itself is proportional to aT/m.

For τ ∝ E^s the same integrals are gamma functions:

r = Γ(2 + 2s)/[Γ(2 + s)]².

For s = 0, r = 1: all electrons have the same τ and the variance vanishes. For s = 1/2, Γ(3) = 2 and Γ(5/2) = 3√π/4, so r = 32/(9π) = 1.13. The value of r thus depends on both the scattering law and the weight x e^(−x).

**(d) For τ = aE, find the first correction in B and the limit of strong B.**

Let w = ωa k_BT, and let r(B) = ne|R_H|. Part (b) gives

r(B) = S₂/(S₁² + w²S₂²),
S₁ = ⟨⟨x/(1 + w²x²)⟩⟩, S₂ = ⟨⟨x²/(1 + w²x²)⟩⟩.

For small w, replace 1/(1 + w²x²) by 1 − w²x². Using ∫₀^∞ x^p e^(−x) dx = p!,

S₁ ≈ 2 − 24w², S₂ ≈ 6 − 120w².

To order w² the denominator is 4 − 96w² + 36w² = 4(1 − 15w²), so

r(B) ≈ (3/2)(1 − 20w²)/(1 − 15w²) ≈ (3/2)(1 − 5w²).

Since μB = (e/m)(2a k_BT)B = 2w,

r(B) ≈ (3/2)[1 − (5/4)(μB)²].

The low-field condition is therefore μB ≪ 1.

For w → ∞, w²S₂ → ⟨⟨1⟩⟩ = 1 and w²S₁ → ⟨⟨1/x⟩⟩ = ∫₀^∞ e^(−x) dx = 1. Then S₁² ≈ 1/w⁴ is negligible beside w²S₂² ≈ 1/w², and r(B) → 1. In this limit the electrons drift across the fields at speed F/B whatever their τ, so its spread no longer matters. This is a classical limit: Landau quantization is left out, which requires ħω ≪ k_BT. With the numbers of part (f), ħω reaches k_BT as soon as ωτ reaches 1 at E = k_BT, near 43 T, so the classical limit does not apply there.

**(e) Charges ±e with areal density N_I lie in the plane of an ideally thin electron layer, at the boundary of two dielectrics with mean permittivity ε. They scatter independently and are unscreened. Find τ(E) in the Born approximation.**

A charge at the boundary gives an electron the potential energy ∓e²/(4πεR) at distance R in the plane. The two-dimensional Fourier transform of 1/R is 2π/q, so |V(q)| = e²/(2εq). With scattering angle φ, the golden rule gives

1/τ = (2π/ħ) N_I ∫ d²k′/(2π)² |V(q)|² (1 − cosφ) δ(E′ − E).

The factor 1 − cosφ is the fraction of forward momentum lost. Since d²k′ = (m/ħ²) dE′ dφ,

1/τ = [N_I m/(2πħ³)] ∫₀^(2π) |V(q)|² (1 − cosφ) dφ.

Elastic scattering has q² = 2k²(1 − cosφ). The angular factor cancels:

|V(q)|² (1 − cosφ) = e⁴/(8ε²k²).

The integral supplies 2π, and k² = 2mE/ħ², so

1/τ = N_I m e⁴/(8ε²ħ³k²) = N_I e⁴/(16ε²ħE).

Thus τ = aE with a = 16ε²ħ/(N_I e⁴). Fast electrons are harder to deflect.

**(f) Take T = 300 K, m = 0.19 electron masses, ε = 7.8ε₀, n = 1.0×10¹¹ cm⁻² and N_I = 2.0×10¹¹ cm⁻². Find both mobilities, the density inferred if r is taken as 1, and the effect of B = 1 T.**

With k_BT = 25.85 meV, part (e) gives τ = 25.3 fs at E = k_BT. Hence ⟨⟨τ⟩⟩ = 2 × 25.3 fs = 50.6 fs, and

μ = e⟨⟨τ⟩⟩/m = 468 cm²/Vs
μ_H = 1.5μ = 702 cm²/Vs.

Taking 1/(e|R_H|) for the density gives n/1.5 = 6.7×10¹⁰ cm⁻², one third below the true density.

At 1 T, μB = 0.0468. The correction factor is 1 − 1.25 × 0.0468² = 0.9973, so r = 1.496. One tesla is a low field here.

**(g) Test the Born approximation for these numbers. In two dimensions the Coulomb phase shifts for m ≥ 0 satisfy exp(2iδ_m) = Γ(m + ½ + iη)/Γ(m + ½ − iη), with δ₋ₘ = δₘ, η = 1/(ka_B) and a_B = 4πεħ²/(m_e*e²). These phase shifts are for a repulsive charge; for an attractive one η changes sign. Here m labels angular momentum and m_e* is the electron mass called m elsewhere. The scattering amplitude is (2πik)^(−1/2) Σ_m S_m e^(imφ), with S_m = exp(2iδ_m) − 1.**

Multiply the squared amplitude by 1 − cosφ = ½|1 − e^(iφ)|² and integrate over φ. The product (1 − e^(iφ)) Σ_m S_m e^(imφ) is a sum of angular waves with coefficients S_(m+1) − S_m. Their orthogonality gives the momentum-transfer cross-section, a length in two dimensions:

σ_tr = (1/2k) Σ_m |S_m − S_(m+1)|²
= (2/k) Σ_m sin²(δ_(m+1) − δ_m).

The sum runs over all integers. Because Γ(z + 1) = zΓ(z), δ_(m+1) − δ_m is the argument of m + ½ + iη for m ≥ 0. Its squared sine is η²/[(m + ½)² + η²]. Negative m repeat the same terms, which doubles the sum.

The logarithmic derivative of cosh(πη) = Π_(m≥0)[1 + η²/(m + ½)²] gives

Σ_(m≥0) η²/[(m + ½)² + η²] = (πη/2) tanh(πη).

Therefore

σ_tr = (2πη/k) tanh(πη).

This is even in η, so charges of either sign scatter free electrons equally. An attractive charge can also bind an electron. Its phase-shift formula has a pole at k = 2i/a_B, which is a bound state at a depth of 2ħ²/(m_e*a_B²), or 170 meV for the numbers of part (f). This is 6.6 k_BT, so at the free density of part (f) nearly all attractive charges in an ideally thin layer would hold an electron. The numbers there therefore suit repulsive charges. In the well of part (h) the binding by an unscreened charge is much weaker, about 40 meV, but still larger than k_BT. Some attractive charges would therefore hold an electron there too. The table in part (h) leaves this out, although fixed oxide charge is usually positive and so attracts electrons.

For πη ≪ 1 this becomes 2π²η²/k. Inserted in 1/τ = N_I vσ_tr, it reproduces part (e). The Born rate is thus too large by the factor πη/tanh(πη).

Here a_B = 2.17 nm, and k = 0.359 nm⁻¹ at E = k_BT. So η = 1.28, and the Born rate is 4.0 times the rate from the phase shifts. The Born approximation fails for these thermal electrons. Even with the phase shifts, σ_tr is 22 nm at this energy, as large as the mean spacing N_I^(−1/2) of the charges. Independent scattering is therefore also doubtful for these numbers in an ideally thin, unscreened layer.

When πη ≫ 1, tanh(πη) → 1 and 1/τ ∝ vη/k ∝ 1/k. Then τ ∝ √E, and part (c) gives r = 1.13 in place of 1.5.

**(h) The numbers in (f) suggest a moderately inverted Si(100)/SiO₂ layer. The table shows r and μ after changes to the scattering, with n, N_I and T held fixed. The exponent p = d ln τ/d ln E is taken at E = 2k_BT. Interpret it, and judge whether r = 3/2 may be used for such a layer.**

| Scattering | p | r | μ (cm²/Vs) |
|---|---|---|---|
| part (e) | 1 | 1.50 | 468 |
| S: screening | 0.92 | 1.43 | 570 |
| Z: layer thickness | 1.50 | 2.19 | 3015 |
| phase shifts | 0.52 | 1.15 | 1276 |
| L: lattice added | 0.68 | 1.23 | 289 |
| S, Z and L | 0.29 | 1.09 | 704 |

The averages were obtained by numerical quadrature. All rows except "phase shifts" use the Born approximation for the charges.

*S* replaces q in V by q + q_s, with q_s = e²n/(2εk_BT) = 0.045 nm⁻¹. *Z* multiplies V by (1 + q z̄/3)^(−3), the average of e^(−qz) over a density ∝ z² exp(−3z/z̄). The mean depth z̄ = 2.17 nm comes from a finite-difference solution of a triangular well with a hard wall. Its field, 0.155 MV/cm, is that of 10¹² depletion charges per cm² in silicon of permittivity 11.7ε₀, and the mass normal to the interface is 0.916 electron masses. *L* adds an energy-independent rate that alone would give 1000 cm²/Vs, a rough value.

The last digits depend on these choices. With the density of the triangular well itself in place of z² exp(−3z/z̄), row Z becomes r = 2.21, μ = 3226 and the last row 1.08, 716. The well also leaves out the image force of the oxide, which pushes electrons away from the interface. With it z̄ = 2.37 nm, row Z becomes 2.22, 3570 and the last row 1.08, 735. Screening that weakens with q, as it does in a thick nondegenerate layer, gives 1.10, 684 in the last row. A lattice mobility of 500 or 2000 cm²/Vs moves r in that row to 1.05 or 1.15.

Screening weakens small-q scattering most, which helps slow electrons and lowers p. Thickness weakens large-q scattering, which helps fast electrons and raises p. The lattice rate limits τ at high energy and lowers p. In each single change, r moves in the same direction as p. With S, Z and L together, r falls to 1.09: thickness and screening have so weakened the Coulomb scattering that the energy-independent lattice rate is the larger one from about E = 0.74 k_BT upward. Thickness does most of this. At E = k_BT the Coulomb rate is 4.3 times the lattice rate in part (e), 1.1 times with thickness alone, and 0.66 times with thickness and screening.

Two statistical assumptions can be sized as well. With two valleys and two spins, n is 0.024 of the subband's density of states times k_BT. Fermi statistics then lowers r by only 0.3% of its value.

The single subband is a poorer assumption. In the triangular well the next subband lies 38 meV above the lowest, and the first subband of the four other valleys 35 meV above it. Both gaps are comparable with k_BT. Counting six levels in each set, only 38% of the electrons are in the lowest subband. If every subband keeps τ = aE, with E measured from its own bottom, the different in-plane masses give r = 1.42 and μ = 378 cm²/Vs. More levels do not change these figures. The image force changes them to gaps of 35 and 31 meV, a share of 35%, r = 1.40 and μ = 373 cm²/Vs.

The input densities are rough values for moderate inversion, and N_I is high for a well-annealed thermal oxide; it suits a damaged one better. Of the assumptions tested one at a time, those that change r most are the thin layer, the Born approximation and the absence of lattice scattering. Separately they move r from 1.5 to 2.19, 1.15 and 1.23. No row combines thickness with scattering beyond the Born approximation, so the table does not predict r for a device. In addition, the relaxation time of part (e) gives ħ/(⟨⟨τ⟩⟩k_BT) = 0.50. With a time this short, collision broadening is not small and the Boltzmann equation itself is marginal; a longer true time would ease this.

The value 3/2 is therefore correct for the model but unsafe for converting Hall data from this layer. If the true factor were 1.09, a density obtained as 1.5/(e|R_H|) would be too high by 1.5/1.09 − 1, or about 38%. The factor should be calculated for the actual scattering, or avoided by measuring n independently, for instance from the gate-to-channel capacitance where interface traps are accounted for. The total gate charge is not enough, because here it balances mostly depletion charge.
